## Appendix: Equal capture cross-sections in the logistic recombination zone

### Premises and the symmetric result

Electrons enter a nitride film at $x=0$ and move toward $+x$; holes enter at $x=d$ and move toward $-x$. Their flux magnitudes are $\Phi_n(x)$ and $\Phi_p(x)$. Both carry electric current in the same direction, $-x$, and $J_n=q\Phi_n$ and $J_p=q\Phi_p$ denote magnitudes.

The film holds a uniform density $N$ of two-state centres. An empty centre captures an electron with cross-section $\sigma_n$, and a filled centre captures a hole with cross-section $\sigma_p$. The capture rate per available centre is the cross-section times the flux. The premises are a steady state, directed carrier motion, constant cross-sections, no emission from the centres, and no other generation or recombination.

With $f$ the filled fraction of the centres, the steady state requires equal capture rates of electrons and holes:

$$
R=N\sigma_n(1-f)\Phi_n=N\sigma_p f\,\Phi_p .
$$

The continuity equations are

$$
\frac{d\Phi_n}{dx}=-R,\qquad \frac{d\Phi_p}{dx}=+R .
$$

Their sum shows that $\Phi=\Phi_n+\Phi_p=J/q$ is constant. Let $u=\Phi_n/\Phi=J_n/J$ be the electron share of the current.

For $\sigma_n=\sigma_p=s$, the balance gives $f=u$, and the continuity equation becomes

$$
\frac{du}{dx}=-sN\,u(1-u).
$$

Its solution with $u(x_0)=1/2$ is the logistic profile

$$
J_n=\frac{J}{1+e^{\,sN(x-x_0)}} .
$$

The length scale of the zone is $1/(sN)$.

### Where the assumption enters

Equality of the cross-sections enters when the occupation is eliminated. Without it, the balance gives

$$
f=\frac{\sigma_n u}{\sigma_n u+\sigma_p(1-u)} .
$$

The denominator is constant for equal cross-sections. Otherwise it changes across the zone as electron current is exchanged for hole current.

Define the harmonic mean $s$ and the asymmetry $\delta$ by

$$
s=\frac{2\sigma_n\sigma_p}{\sigma_n+\sigma_p},\qquad
\delta=\frac{\sigma_n-\sigma_p}{\sigma_n+\sigma_p}.
$$

Then $s/\sigma_n=1-\delta$ and $s/\sigma_p=1+\delta$. With $\xi=sN(x-x_0)$, insertion of $f$ into the continuity equation yields

$$
\frac{du}{d\xi}=-\frac{u(1-u)}{1+\delta(2u-1)} .
$$

The asymmetry thus modifies the logistic equation through one factor. At $u=1/2$ this factor is 1, so the slope at the half-current plane remains $-sN/4$ for every allowed $\delta$.

### The first correction

Separation of variables uses the partial fractions

$$
\frac{1+\delta(2u-1)}{u(1-u)}=\frac{1-\delta}{u}+\frac{1+\delta}{1-u}.
$$

Integration from $u=1/2$ at $\xi=0$ gives the implicit profile

$$
(1-\delta)\ln(2u)-(1+\delta)\ln[2(1-u)]=-\xi .
$$

Grouping the terms by powers of $\delta$ gives

$$
\ln\frac{u}{1-u}-\delta\ln[4u(1-u)]=-\xi .
$$

Now write $u=g+\delta u_1+O(\delta^2)$ at fixed $\xi$, with $g=1/(1+e^\xi)$. The derivative of $\ln[u/(1-u)]$ at $u=g$ is $1/[g(1-g)]$. The terms linear in $\delta$ therefore require

$$
u_1=g(1-g)\ln[4g(1-g)] .
$$

Since $4g(1-g)=\operatorname{sech}^2(\xi/2)$, the corrected current is

$$
\boxed{\frac{J_n}{J}=\frac{1}{1+e^\xi}-\frac{\delta}{2}\operatorname{sech}^2\!\frac{\xi}{2}\,\ln\cosh\frac{\xi}{2}+O(\delta^2)} .
$$

The correction is even in $\xi$ and vanishes at the half-current plane. For $\delta>0$ it lowers the electron current on both sides of that plane. On the hole-injecting side, the larger electron cross-section removes the remaining electrons over a shorter distance. On the electron-injecting side, the smaller hole cross-section lets the hole current reach farther.

The tails show the same asymmetry. As $u\to0$, the differential equation tends to $du/dx=-N\sigma_n u$, so the electron tail has decay length $1/(N\sigma_n)$. As $u\to1$, the hole share decays toward $-x$ with length $1/(N\sigma_p)$.

To find the largest first-order change, set $y=\operatorname{sech}^2(\xi/2)$. Then $u_1=(y\ln y)/4$, whose minimum lies at $y=1/e$. Hence

$$
\xi_m=\pm2\,\operatorname{arcosh}\sqrt e,\qquad
u_1(\xi_m)=-\frac{1}{4e}.
$$

At these two planes $\ln y=-1$, so $u_1=-g(1-g)$. Relative to the symmetric electron current, the change there is $-\delta(1-g)$.

### Size in an electroluminescent nitride film

Consider a model SiN$_x$ film of thickness 50 nm at a mean field of 4 × 10⁶ V/cm. The assumed centre density is 2 × 10¹⁸ cm$^{-3}$, and the assumed cross-sections are $\sigma_n=$ 6 × 10⁻¹³ cm$^2$ and $\sigma_p=$ 4 × 10⁻¹³ cm$^2$. The contacts are taken to inject such that the half-current plane lies at mid-film, $x_0=d/2$, in both the symmetric and the asymmetric case.

The field acts in these equations by fixing the directions of the carriers. Its sign must therefore stay the same throughout the film. Let each centre be neutral in one state and singly charged in the other, with the charge of the moving carriers and any other fixed charge left out. Gauss's law then bounds the departure from the mean field by $qNd/(\varepsilon_r\varepsilon_0)$. For an assumed relative permittivity of 7, this bound is 2.59 × 10⁶ V/cm. It is smaller than the mean field, so the field does not reverse. Under the stated premises, the current profile needs no further information about the field.

The asymmetry is $\delta=$ 0.200, and the symmetric length scale is $1/(sN)=$ 10.4 nm. The two tail lengths are 8.33 nm for electrons and 12.5 nm for holes.

The largest first-order change occurs 22.6 nm to either side of mid-film, which is inside the film. The table compares it with the change obtained from the implicit profile, in percent of the total current $J$.

| Plane | First-order change in $J_n/J$ (%) | Change from implicit profile (%) |
|---|---:|---:|
| Toward the electron contact | −1.84 | −1.70 |
| Toward the hole contact | −1.84 | −2.00 |

The same first-order change has different weight in the local electron current. It lowers that current by 2.05% at the plane toward the electron contact and by 18.0% at the plane toward the hole contact.

The share of the total current that recombines inside the film is $u(0)-u(d)$. Because $u_1$ is even and the zone is centred, its contributions at the two contacts cancel. To first order the share remains

$$
u(0)-u(d)=\tanh\frac{sNd}{4}+O(\delta^2).
$$

This expression gives 83.4%, while the implicit profile gives 83.6%. For this centred model film, unequal capture therefore redistributes recombination at first order in $\delta$ and leaves its total unchanged at that order.